# Density of states near a three-dimensional saddle with one negative mass: verification in Python

```python
# Result under test: near a 3D saddle with one negative mass,
#   g(E) = B(E)                      for E > E0,
#   g(E) = B(E) - A*sqrt(E0 - E)     for E just below E0,
#   A = (1/(2 pi^2)) (2/hbar^2)^(3/2) sqrt(m1 m2 m3)  per saddle, both spins.
# g: density of states per volume; E0: saddle energy; B: smooth background;
# m1, m2: positive masses; m3: magnitude of the negative mass.
# Part 1 tests this on a full tight-binding crystal; part 2 treats the
# L-point saddles of copper with rough parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipkm1

# ---------- Part 1: orthorhombic crystal, lattice spacings 1, one spin ----------
# E(k) = -2 (tx cos kx + ty cos ky + tz cos kz), energies in units of tx
tx, ty, tz = 1.0, 0.7, 0.5


def layer_dos(e):
    """Density of states of the xy layer, per site and spin."""
    if abs(e) >= 2 * (tx + ty):
        return 0.0
    one_minus_m = (e * e - 4 * (tx - ty) ** 2) / (16 * tx * ty)
    m = 1 - one_minus_m
    front = 1 / (2 * np.pi ** 2 * np.sqrt(tx * ty))
    if one_minus_m > 0:
        return front * ellipkm1(one_minus_m)
    return front * ellipkm1(max(-one_minus_m / m, 1e-300)) / np.sqrt(m)


def layer_dos_direct(e):
    """Same quantity from chains along y, integrated over kx."""
    lo = np.arccos(np.clip((2 * ty - e) / (2 * tx), -1, 1))
    hi = np.arccos(np.clip((-2 * ty - e) / (2 * tx), -1, 1))

    def chain(x):
        inside = 4 * ty ** 2 - (e + 2 * tx * np.cos(x)) ** 2
        return 1 / (np.pi ** 2 * np.sqrt(max(abs(inside), 1e-300)))
    mid = 0.5 * (lo + hi)
    return (quad(chain, lo, mid, limit=200)[0]
            + quad(chain, mid, hi, limit=200)[0])


for e_test in (2.0, 0.3):
    assert abs(layer_dos(e_test) / layer_dos_direct(e_test) - 1) < 1e-5


def crystal_dos(energy):
    """Full-zone density of states, per site and spin."""
    cuts = [0.0, 0.01, 0.03, 0.1, 0.3, 1.0, 2.0, 3.0, np.pi]
    for edge in (2 * (tx + ty), 2 * (tx - ty)):
        for sign in (-1, 1):
            c = (sign * edge - energy) / (2 * tz)
            if -1 < c < 1:
                cuts.append(float(np.arccos(c)))
    cuts = sorted(cuts)
    total = 0.0
    for a, b in zip(cuts[:-1], cuts[1:]):
        if b - a > 1e-13:
            total += quad(lambda p: layer_dos(energy + 2 * tz * np.cos(p)),
                          a, b, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return total / np.pi


# hbar^2/(2 m_i) equals t_i here; one spin halves the coefficient
A_crystal = 1 / (4 * np.pi ** 2 * np.sqrt(tx * ty * tz))
print("TEST CRYSTAL (energies in units of tx, one spin, per site)")
print(f"hoppings tx, ty, tz = {tx}, {ty}, {tz}")
print(f"formula coefficient A = {A_crystal:.6f} tx^-3/2")
saddles = {"kz=pi": -2 * (tx + ty - tz), "ky=pi": -2 * (tx - ty + tz)}
step = 1e-3
for name, e0 in saddles.items():
    g0 = crystal_dos(e0)

    def kink(d):
        return 2 * g0 - crystal_dos(e0 + d) - crystal_dos(e0 - d)
    coefficient = kink(step) / np.sqrt(step)
    exponent = np.log(kink(4 * step) / kink(step)) / np.log(4)
    rise1 = crystal_dos(e0 + step) - g0
    rise2 = crystal_dos(e0 + 2 * step) - g0
    assert abs(coefficient / A_crystal - 1) < 1e-2   # next term is O(step)
    assert abs(exponent - 0.5) < 1e-2
    assert abs(rise2 / rise1 - 2) < 0.05             # linear, no square root
    print(f"saddle {name}: E0 = {e0:.2f} tx, g(E0) = {g0:.6f} /tx")
    print(f"  computed A = {coefficient:.6f} tx^-3/2, exponent = {exponent:.4f}")
    print(f"  slope just above E0 = {rise1 / step:.5f} tx^-2")
bottom = -2 * (tx + ty + tz)
A_bottom = crystal_dos(bottom + step) / np.sqrt(step)
assert abs(A_bottom / A_crystal - 1) < 1e-2
print(f"band minimum: computed coefficient = {A_bottom:.6f} tx^-3/2")

# ---------- Part 2: copper, four L-point saddles, rough inputs ----------
lattice = 0.36        # nm
gap = 5.0             # eV, between the sp levels at L
depth = 0.9           # eV, saddle below the Fermi level
neck = 2.6            # 1/nm, neck radius at the Fermi level
d_depth = 2.2         # eV, upper d level at L below the Fermi level
half_width = 0.05     # eV, lifetime half width chosen for the estimate
temperature = 300.0   # K
n_saddles = 4
hbar, m_e, q_e = const.hbar, const.m_e, const.e
c0 = hbar ** 2 / (2 * m_e) / q_e * 1e18              # eV nm^2
half_G = np.sqrt(3) * np.pi / lattice               # 1/nm
wave_energy = c0 * half_G ** 2                      # eV
U = gap / 2
m_perp = c0 * neck ** 2 / depth                     # in electron masses
m_long = 1 / (2 * wave_energy / U - 1)              # magnitude


def two_wave_band(kappa):
    """Lower band along the face normal, relative to L, by diagonalization."""
    kappa = np.atleast_1d(kappa)
    h = np.empty((len(kappa), 2, 2))
    h[:, 0, 0] = c0 * (half_G + kappa) ** 2
    h[:, 1, 1] = c0 * (half_G - kappa) ** 2
    h[:, 0, 1] = h[:, 1, 0] = U
    return np.linalg.eigvalsh(h)[:, 0] - (wave_energy - U)


dk = 0.01
band_three = two_wave_band(np.array([-dk, 0.0, dk]))
curvature = (band_three[0] - 2 * band_three[1] + band_three[2]) / dk ** 2
assert abs(curvature / (-2 * c0 / m_long) - 1) < 1e-3


def coefficient_SI(mt, ml):
    """Summed A in J^-3/2 m^-3, both spins; masses in electron masses."""
    return (n_saddles / (2 * np.pi ** 2) * (2 / hbar ** 2) ** 1.5
            * np.sqrt(mt * mt * ml * m_e ** 3))


A_SI = coefficient_SI(m_perp, m_long)
A_nm = A_SI * q_e ** 1.5 * 1e-27                    # eV^-3/2 nm^-3
atom_volume = lattice ** 3 / 4                      # nm^3
A_atom = A_nm * atom_volume                         # eV^-3/2 per atom
fermi_free = c0 * (3 * np.pi ** 2 / atom_volume) ** (2 / 3)
g_free = 1.5 / fermi_free                           # per eV and atom

# Count states below an energy, then differentiate the count numerically.
k_cut = 3.0                                         # 1/nm
kappa_grid = np.linspace(-k_cut, k_cut, 60001)
band_grid = two_wave_band(kappa_grid)


def states_below(x):
    """States per nm^3 in the cutoff region with energy below x from L."""
    disc_area = np.pi * np.maximum(x - band_grid, 0) * m_perp / c0
    integral = np.sum(disc_area[1:] + disc_area[:-1]) / 2
    integral *= kappa_grid[1] - kappa_grid[0]
    return n_saddles * 2 / (2 * np.pi) ** 3 * integral


def counted_dos(x):
    h = 0.02 * abs(x)
    return (states_below(x + h) - states_below(x - h)) / (2 * h)


def counted_loss(d):
    return counted_dos(d) - counted_dos(-d)


assert abs(counted_loss(0.01) / (A_nm * np.sqrt(0.01)) - 1) < 5e-3

print("COPPER L SADDLES (rough inputs)")
print(f"lattice constant = {lattice} nm, gap at L = {gap} eV")
print(f"saddle depth below Fermi level = {depth} eV, neck radius = {neck} 1/nm")
print(f"upper d level below Fermi level = {d_depth} eV")
print(f"number of saddles = {n_saddles}, volume per atom = {atom_volume:.5f} nm^3")
print(f"hbar^2/(2 m_e) = {c0:.5f} eV nm^2")
print(f"distance Gamma-L = {half_G:.3f} 1/nm")
print(f"free-wave energy at L = {wave_energy:.3f} eV, coupling U = {U:.2f} eV")
print(f"transverse mass = {m_perp:.4f} m_e")
print(f"longitudinal mass = {-m_long:.4f} m_e")
print(f"summed A = {A_SI:.4e} J^-3/2 m^-3")
print(f"summed A = {A_nm:.4f} eV^-3/2 nm^-3")
print(f"summed A = {A_atom:.5f} eV^-3/2 per atom")
print(f"free-electron Fermi energy = {fermi_free:.3f} eV")
print(f"free-electron density of states = {g_free:.4f} per eV and atom")
for d in (0.01, 0.1, 0.5):
    root_law = A_atom * np.sqrt(d)
    counted = counted_loss(d) * atom_volume
    print(f"{d:.2f} eV below: root law {root_law:.5f}, counted {counted:.5f} "
          f"per eV and atom")
    print(f"  counted/root - 1 = {100 * (counted / root_law - 1):.2f} %, "
          f"root/free-electron = {100 * root_law / g_free:.2f} %")


# Lifetime broadening of the square-root law extended to unlimited depth, not of
# the two-wave band: direct convolution against the closed form. A large part of
# the result comes from states far below the saddle and is smooth background.
def broadened_root(x, gamma):
    return np.sqrt((np.sqrt(x * x + gamma * gamma) - x) / 2)


for x in (-0.1, 0.0, 0.1):
    direct = quad(lambda v: 2 * v * v * half_width / np.pi
                  / ((x + v * v) ** 2 + half_width ** 2),
                  0, np.inf, limit=300)[0]
    assert abs(direct / broadened_root(x, half_width) - 1) < 1e-6
print("NEGLECTED EFFECTS")
print(f"lifetime half width = {half_width} eV")
for x in (-0.1, 0.0, 0.1):
    print(f"  broadened root law (unlimited depth) at E-E0 = {x:+.1f} eV: "
          f"{A_atom * broadened_root(x, half_width):.5f} per eV and atom")
kT = const.k * temperature / q_e
empty = 1 / (np.exp(depth / kT) + 1)
print(f"kT at {temperature:.0f} K = {kT:.5f} eV, "
      f"empty fraction at saddle = {empty:.2e}")

# Transverse nonparabolicity: p-like level repelled by one d level below it,
# with the coupling set so that the band still passes through the neck radius.
separation = d_depth - depth
repulsion = depth - c0 * neck ** 2
coupling = np.sqrt(repulsion * (repulsion + separation)) / neck


def transverse_band(k):
    h = np.array([[0.0, coupling * k], [coupling * k, -separation]])
    return c0 * k * k + np.linalg.eigvalsh(h)[1]


assert abs(transverse_band(neck) - depth) < 1e-9
small_k = 0.01
m_perp_local = c0 * small_k ** 2 / transverse_band(small_k)
change_perp = coefficient_SI(m_perp_local, m_long) / A_SI - 1
print(f"transverse mass at L with d repulsion = {m_perp_local:.4f} m_e, "
      f"change of A = {100 * change_perp:.1f} %")

# Sensitivity of A only: the transverse inverse-mass shift is put in by hand along
# the normal. The upper d level at L is doubly degenerate, so by symmetry it cannot
# cause such a shift along the threefold axis at second order.
inverse_shift = 1 / m_perp - 1
m_long_shifted = 1 / (1 / m_long - inverse_shift)
assert m_long_shifted > 0
change_long = coefficient_SI(m_perp, m_long_shifted) / A_SI - 1
print(f"transverse d shift of inverse mass = {inverse_shift:.3f} /m_e")
print(f"hypothetical longitudinal mass with the same shift = {-m_long_shifted:.4f} m_e, "
      f"change of A = {100 * change_long:.1f} %")
print("done: every assertion held")
```

It prints:

```
TEST CRYSTAL (energies in units of tx, one spin, per site)
hoppings tx, ty, tz = 1.0, 0.7, 0.5
formula coefficient A = 0.042816 tx^-3/2
saddle kz=pi: E0 = -2.40 tx, g(E0) = 0.116742 /tx
  computed A = 0.042815 tx^-3/2, exponent = 0.4999
  slope just above E0 = 0.02696 tx^-2
saddle ky=pi: E0 = -1.60 tx, g(E0) = 0.159893 /tx
  computed A = 0.042813 tx^-3/2, exponent = 0.4998
  slope just above E0 = 0.01129 tx^-2
band minimum: computed coefficient = 0.042824 tx^-3/2
COPPER L SADDLES (rough inputs)
lattice constant = 0.36 nm, gap at L = 5.0 eV
saddle depth below Fermi level = 0.9 eV, neck radius = 2.6 1/nm
upper d level below Fermi level = 2.2 eV
number of saddles = 4, volume per atom = 0.01166 nm^3
hbar^2/(2 m_e) = 0.03810 eV nm^2
distance Gamma-L = 15.115 1/nm
free-wave energy at L = 8.704 eV, coupling U = 2.50 eV
transverse mass = 0.2862 m_e
longitudinal mass = -0.1677 m_e
summed A = 4.9792e+55 J^-3/2 m^-3
summed A = 3.1932 eV^-3/2 nm^-3
summed A = 0.03725 eV^-3/2 per atom
free-electron Fermi energy = 7.090 eV
free-electron density of states = 0.2116 per eV and atom
0.01 eV below: root law 0.00372, counted 0.00373 per eV and atom
  counted/root - 1 = 0.13 %, root/free-electron = 1.76 %
0.10 eV below: root law 0.01178, counted 0.01194 per eV and atom
  counted/root - 1 = 1.36 %, root/free-electron = 5.57 %
0.50 eV below: root law 0.02634, counted 0.02814 per eV and atom
  counted/root - 1 = 6.86 %, root/free-electron = 12.45 %
NEGLECTED EFFECTS
lifetime half width = 0.05 eV
  broadened root law (unlimited depth) at E-E0 = -0.1 eV: 0.01212 per eV and atom
  broadened root law (unlimited depth) at E-E0 = +0.0 eV: 0.00589 per eV and atom
  broadened root law (unlimited depth) at E-E0 = +0.1 eV: 0.00286 per eV and atom
kT at 300 K = 0.02585 eV, empty fraction at saddle = 7.60e-16
transverse mass at L with d repulsion = 0.2115 m_e, change of A = -26.1 %
transverse d shift of inverse mass = 2.494 /m_e
hypothetical longitudinal mass with the same shift = -0.2883 m_e, change of A = 31.1 %
done: every assertion held
```
